# Geometric Island Sizes from Simultaneous Birth and Size-Proportional Growth: verification in Python

```python
"""
Result under test: islands all present at size 1 at one moment, each gaining
atoms at rate k(t)*s, have the geometric size distribution
    P_s = (1/m) * (1 - 1/m)**(s-1),   m = mean size = exp(integral of k dt),
and m*P_s tends to exp(-u), u = s/m, for large m.
Symbols: s = atoms in an island, N = number (or density) of islands,
M = total number of atoms, F = flux, t = deposition time,
tau = integral of k dt (dimensionless growth clock).
The example uses rough typical values for Pd on MgO(100) with defect traps.
"""
from fractions import Fraction
from math import comb
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.special import exp1, gammaln
from scipy.stats import poisson

SIZE_MAX = 2000
sizes = np.arange(SIZE_MAX + 1)


def geometric(s, m):
    return (1 / m) * (1 - 1 / m) ** (s - 1.0)


def balance(y, rates):
    """Gain minus loss when size s becomes s+1 at the given rates."""
    flow = rates * y
    change = -flow
    change[1:] += flow[:-1]
    return change


def grow_to_mean(rates, start, target):
    """Integrate the rate equations until the atoms per site reach target."""
    y0 = np.zeros(SIZE_MAX + 1)
    y0[start] = 1.0

    def reached(tau, y):
        return sizes @ y - target
    reached.terminal = True
    reached.direction = 1
    run = solve_ivp(lambda tau, y: balance(y, rates), (0, 200), y0,
                    method="DOP853", rtol=1e-9, atol=1e-13, events=reached)
    assert run.status == 1
    return run.t_events[0][0], run.y_events[0][0]


def relative_spread(y):
    """Standard deviation over mean, for occupied islands only."""
    weight = y[1:] / y[1:].sum()
    s = sizes[1:]
    mean = s @ weight
    return np.sqrt(((s - mean) ** 2) @ weight) / mean


# ---------- example inputs (rough typical values) ----------
trap_density = 3e12        # cm^-2
flux = 1e13                # cm^-2 s^-1
time_end = 12.0            # s
temperature = 400.0        # K
a_mgo, a_pd = 0.421, 0.389  # cubic lattice constants, nm
barrier_hop, energy_desorb, barrier_escape = 0.4, 1.2, 1.5  # eV
attempt = 1e12             # s^-1

time_seed = trap_density / flux
mean_size = flux * time_end / trap_density

# ---------- geometric law from the rate equations in real time ----------
y0 = np.zeros(SIZE_MAX + 1)
y0[1] = 1.0
run = solve_ivp(lambda t, y: balance(y, sizes / t), (time_seed, time_end), y0,
                method="DOP853", rtol=1e-9, atol=1e-13)
p_num = run.y[:, -1]
p_geo = np.zeros(SIZE_MAX + 1)
p_geo[1:] = geometric(sizes[1:], mean_size)
ode_error = np.max(np.abs(p_num - p_geo))
assert ode_error < 1e-7
mean_num = sizes @ p_num
var_num = (sizes - mean_num) ** 2 @ p_num
assert abs(mean_num / mean_size - 1) < 1e-5
assert abs(var_num / (mean_size * (mean_size - 1)) - 1) < 1e-4

# constant k: the mean grows as exp(k t)
tau_prop, p_tau = grow_to_mean(sizes.astype(float), 1, mean_size)
assert abs(tau_prop - np.log(mean_size)) < 1e-5
assert np.max(np.abs(p_tau - p_geo)) < 1e-6

# cumulative shares: islands up to half the mean, atoms above twice the mean
q = 1 - 1 / mean_size
half, double = int(round(mean_size / 2)), int(round(2 * mean_size))
share_small = 1 - q ** half
share_atoms_big = q ** double * (1 + double / mean_size)
assert abs(p_num[1:half + 1].sum() - share_small) < 1e-6
big_num = (sizes * p_num)[double + 1:].sum() / mean_num
assert abs(big_num - share_atoms_big) < 1e-5

# ---------- scaling limit: uniform bound and first correction ----------
scaling_error = {}
for m in (10, 40, 100, 1000):
    s = np.arange(1, 40 * m)
    scaling_error[m] = np.max(np.abs(m * geometric(s, m) - np.exp(-s / m)))
    assert scaling_error[m] < 1 / m
for u in (1, 3):
    rest = [m * geometric(u * m, m) - np.exp(-u) * (1 + (1 - u / 2) / m)
            for m in (100, 1000)]
    assert abs(rest[0] / rest[1] - 100) < 10   # remainder falls as 1/m^2

# ---------- finite number of islands ----------


def finite_law(s, n, total):
    def log_comb(a, b):
        return gammaln(a + 1) - gammaln(b + 1) - gammaln(a - b + 1)
    return np.exp(log_comb(total - s - 1, n - 2) - log_comb(total - 1, n - 1))


for n, total in ((2, 9), (4, 12), (5, 17)):
    dist = {1: Fraction(1)}
    for present in range(n, total):
        new = {}
        for s, p in dist.items():
            hit = Fraction(s, present)
            new[s + 1] = new.get(s + 1, 0) + p * hit
            new[s] = new.get(s, 0) + p * (1 - hit)
        dist = new
    for s in range(1, total - n + 2):
        assert dist.get(s, 0) == Fraction(comb(total - s - 1, n - 2),
                                          comb(total - 1, n - 1))

field_islands = int(round(trap_density * (100e-7) ** 2))  # 100 nm x 100 nm
s = np.arange(1, 1001)
finite_error = []
for n in (field_islands, 10 * field_islands):
    total = int(round(n * mean_size))
    finite_error.append(np.max(np.abs(finite_law(s, n, total)
                                      - geometric(s, mean_size))))
assert 9 < finite_error[0] / finite_error[1] < 11   # falls as 1/N

# random simulation: copying the island label of a random atom already present
# selects an island with probability proportional to its size
rng = np.random.default_rng(7)
n_sim = 3000
m_sim = int(round(n_sim * mean_size))
picks = (rng.random(m_sim - n_sim) * np.arange(n_sim, m_sim)).astype(int)
labels = list(range(n_sim))
for pick in picks.tolist():
    labels.append(labels[pick])
sim_sizes = np.bincount(labels, minlength=n_sim)
counts = np.bincount(sim_sizes)
cdf_sim = np.cumsum(counts) / n_sim
cdf_geo = 1 - q ** np.arange(len(counts))
cdf_gap = np.max(np.abs(cdf_sim - cdf_geo))
assert cdf_gap < 1.95 / np.sqrt(n_sim)   # sampling noise, 0.1 percent level
sim_spread = sim_sizes.std() / sim_sizes.mean()

# ---------- changed conditions, same atoms per trap ----------
_, p_pair = grow_to_mean(sizes.astype(float), 2, mean_size)
p2 = 2 / mean_size
pair_law = (sizes[2:] - 1) * p2 ** 2 * (1 - p2) ** (sizes[2:] - 2.0)
assert np.max(np.abs(p_pair[2:] - pair_law)) < 1e-6
m_big = 4000
pair_big = m_big * (m_big - 1) * (2 / m_big) ** 2 * (1 - 2 / m_big) ** (m_big - 2)
assert abs(pair_big - 4 * np.exp(-2)) < 2e-3

waiting_rates = sizes.astype(float)
waiting_rates[0] = 1.0     # an empty trap captures like a one-atom island
tau_wait, p_wait = grow_to_mean(waiting_rates, 0, mean_size)
assert abs(np.sinh(tau_wait) / mean_size - 1) < 1e-5


def waiting_law(s, tau):
    return np.exp(-tau) * quad(lambda v: (1 - np.exp(-v)) ** (s - 1),
                               0, tau, epsabs=1e-12)[0]


for s_test in (1, 5, 40, 150):
    assert abs(p_wait[s_test] - waiting_law(s_test, tau_wait)) < 1e-6
for u in (0.5, 1, 2):
    scaled = m_big * waiting_law(u * m_big, np.arcsinh(m_big))
    assert abs(scaled - exp1(u / 2) / 2) < 2e-3

capture = {}
for name, power in (("s^0", 0), ("s^(1/3)", 1 / 3), ("s^(1/2)", 1 / 2)):
    _, y = grow_to_mean(sizes.astype(float) ** power, 1, mean_size)
    capture[name] = y
p_const = poisson.pmf(sizes[1:] - 1, mean_size - 1)
assert np.max(np.abs(capture["s^0"][1:] - p_const)) < 1e-6

# ---------- neglected kinetics, capture numbers taken as one ----------
kT = physical_constants["Boltzmann constant in eV/K"][0] * temperature
site_density = 2 / (a_mgo * 1e-7) ** 2               # cm^-2
flux_site = flux / site_density                      # per site and second
trap_site = trap_density / site_density              # per site
diffusion = attempt * np.exp(-barrier_hop / kT) / 4  # sites per second
adatoms = flux_site / (diffusion * trap_site)        # per site
extra_nuclei = diffusion * adatoms ** 2 * time_end / trap_site
lost = attempt * np.exp(-energy_desorb / kT) / (diffusion * trap_site)
escape_time = np.exp(barrier_escape / kT) / attempt
radius = (3 * sizes * a_pd ** 3 / 4 / (2 * np.pi)) ** (1 / 3)   # nm
r1, r2 = radius @ p_geo, radius ** 2 @ p_geo
contacts = trap_density * 1e-14 * np.pi * 2 * (r2 + r1 ** 2)
area_atom = 1e14 / (flux * time_end)                 # nm^2
area_trap = 1e14 / trap_density                      # nm^2

# ---------- output ----------
print("Pd on MgO(100), rough typical inputs")
print(f"trap density = {trap_density:.1e} cm^-2")
print(f"flux = {flux:.1e} cm^-2 s^-1")
print(f"deposition time = {time_end:.1f} s")
print(f"temperature = {temperature:.0f} K")
print(f"MgO, Pd lattice constants = {a_mgo:.3f}, {a_pd:.3f} nm")
print(f"hop barrier = {barrier_hop:.1f} eV")
print(f"desorption energy = {energy_desorb:.1f} eV")
print(f"trap escape barrier = {barrier_escape:.1f} eV")
print(f"attempt frequency = {attempt:.0e} s^-1")
print("Geometric law")
print(f"seeding time N/F = {time_seed:.2f} s")
print(f"mean size m = {mean_size:.1f} atoms")
print(f"growth clock tau = {np.log(mean_size):.4f}")
print(f"standard deviation = {np.sqrt(mean_size*(mean_size-1)):.2f} atoms")
print(f"share of one-atom islands = {100*p_geo[1]:.2f} %")
print(f"islands with s <= {half}: {100*share_small:.2f} %")
print(f"same in exp(-u) limit: {100*(1-np.exp(-0.5)):.2f} %")
print(f"atoms in islands s > {double}: {100*share_atoms_big:.2f} %")
print(f"same in exp(-u) limit: {100*3*np.exp(-2):.2f} %")
print(f"m*P at s = m: {mean_size*geometric(mean_size, mean_size):.4f}")
print(f"exp(-1) = {np.exp(-1):.4f}")
print(f"largest error, rate equations = {ode_error:.1e}")
for m, err in scaling_error.items():
    print(f"largest |m*P - exp(-u)|, m = {m}: {err:.5f}")
print("Finite number of islands")
print(f"islands in 100 nm x 100 nm = {field_islands}")
print(f"largest change of P_s there = {finite_error[0]:.2e}")
print(f"simulated islands = {n_sim}")
print(f"largest cumulative gap, simulation = {cdf_gap:.4f}")
print(f"simulated std/mean = {sim_spread:.3f}")
print("Std/mean at equal atoms per trap")
print(f"born together at size 1: {relative_spread(p_geo):.3f}")
print(f"born together at size 2: {relative_spread(p_pair):.3f}")
print(f"traps filled one by one: {relative_spread(p_wait):.3f}")
print(f"traps still empty then: {100*p_wait[0]:.2f} %")
for name, y in capture.items():
    print(f"capture as {name}: {relative_spread(y):.3f}, "
          f"peak at {np.argmax(y)} atoms")
print("Other neglected effects")
print(f"capture area of one-atom island = {area_atom:.2f} nm^2")
print(f"mean area per trap = {area_trap:.1f} nm^2")
print(f"nuclei between traps / traps = {extra_nuclei:.1e}")
print(f"desorbed fraction of flux = {lost:.1e}")
print(f"escape time from trap = {escape_time:.1e} s")
print(f"touching neighbours per island = {contacts:.3f}")
print("all assertions hold")
```

Output:

```
Pd on MgO(100), rough typical inputs
trap density = 3.0e+12 cm^-2
flux = 1.0e+13 cm^-2 s^-1
deposition time = 12.0 s
temperature = 400 K
MgO, Pd lattice constants = 0.421, 0.389 nm
hop barrier = 0.4 eV
desorption energy = 1.2 eV
trap escape barrier = 1.5 eV
attempt frequency = 1e+12 s^-1
Geometric law
seeding time N/F = 0.30 s
mean size m = 40.0 atoms
growth clock tau = 3.6889
standard deviation = 39.50 atoms
share of one-atom islands = 2.50 %
islands with s <= 20: 39.73 %
same in exp(-u) limit: 39.35 %
atoms in islands s > 80: 39.58 %
same in exp(-u) limit: 40.60 %
m*P at s = m: 0.3725
exp(-1) = 0.3679
largest error, rate equations = 6.3e-14
largest |m*P - exp(-u)|, m = 10: 0.09516
largest |m*P - exp(-u)|, m = 40: 0.02469
largest |m*P - exp(-u)|, m = 100: 0.00995
largest |m*P - exp(-u)|, m = 1000: 0.00100
Finite number of islands
islands in 100 nm x 100 nm = 300
largest change of P_s there = 8.13e-05
simulated islands = 3000
largest cumulative gap, simulation = 0.0136
simulated std/mean = 0.969
Std/mean at equal atoms per trap
born together at size 1: 0.987
born together at size 2: 0.689
traps filled one by one: 1.269
traps still empty then: 1.25 %
capture as s^0: 0.156, peak at 40 atoms
capture as s^(1/3): 0.234, peak at 39 atoms
capture as s^(1/2): 0.313, peak at 39 atoms
Other neglected effects
capture area of one-atom island = 0.83 nm^2
mean area per trap = 33.3 nm^2
nuclei between traps / traps = 2.2e-02
desorbed fraction of flux = 1.3e-07
escape time from trap = 7.9e+06 s
touching neighbours per island = 0.139
all assertions hold
```
